**All-electron and core-potential energies of HfCl4**

The program shows that the large gap between the all-electron (AE) and 60-electron-core (ECP) total energies of HfCl4 is core energy, not bonding. B is the energy of Hf4+ and four Cl⁻ minus that of HfCl4; D is the energy needed to remove one Cl⁻ while HfCl3⁺ keeps its parent geometry. The program asserts that the molecular gap agrees within 0.1 per cent with a prediction from free ions, and that the Hf4+ valence energies agree within 6 per cent. It also asserts that the two values of B agree within 3 per cent and the two values of D within 0.5 eV. Further assertions limit the errors from orbital contraction and from density fitting of Cl⁻, and the effect of the chlorine fitting functions on Hf4+. The output shows a total-energy gap of −408824.5 eV, but B values of 83.6 and 83.2 eV and D values of 10.5 and 10.4 eV for AE and ECP. Molecular cores keep their free-ion form, and the printed relaxation, correlation, diffuse-function and flattening terms size several omissions.

## Check in Python

```python
"""
Result under test: the much lower all-electron (AE) total energy of HfCl4,
compared with a 60-electron-core ECP calculation, is core energy, not bonding.

AE   : spin-free one-electron X2C; all electrons contribute to the energy
ECP  : Hf shells n=1..4 replaced by a potential, Cl nonrelativistic
B    : E(Hf4+) + 4 E(Cl-) - E(HfCl4)
D    : E(HfCl3+) + E(Cl-) - E(HfCl4), with HfCl3+ in the parent geometry
Molecular cores keep their free-ion form; their relaxation is estimated.
Energies are hartree internally and eV in the printed output.
"""
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS",
                 "MKL_NUM_THREADS"):
    os.environ[variable] = "1"

from types import SimpleNamespace
import numpy as np
from scipy import constants
from scipy.linalg import block_diag, eigh, null_space
from pyscf import gto, scf, df, lib

lib.num_threads(1)
EV = constants.physical_constants["Hartree energy in eV"][0]
KB_EV = constants.k / constants.e

# Smallest exponent and number of Hf primitives for each angular momentum.
RATIO = 2.8
HF_RANGE = {0: (0.05, 17), 1: (0.10, 13), 2: (0.10, 10), 3: (0.35, 7)}
ECP_COUNT = {0: 7, 1: 6, 2: 5, 3: 2}
FREE_COUNT = {0: 4, 1: 3, 2: 4, 3: 2}
CORE_SHELLS = {0: 4, 1: 3, 2: 2, 3: 1}
OCCUPIED_SHELLS = {0: 5, 1: 4, 2: 2, 3: 1}


def primitives(counts):
    return [[l, [HF_RANGE[l][0] * RATIO**k, 1.0]]
            for l in counts for k in range(counts[l])]


full_basis = primitives({l: HF_RANGE[l][1] for l in HF_RANGE})
ecp_basis = primitives(ECP_COUNT)
cl_basis = gto.basis.load("def2-svp", "Cl")

# Density-fitting functions.
AUX_RANGE = {0: (0.10, 18), 1: (0.12, 14), 2: (0.15, 12), 3: (0.20, 10),
             4: (0.30, 9), 5: (1.00, 5), 6: (1.50, 4)}
aux_ae = [[l, [a * 2.6**k, 1.0]]
          for l, (a, n) in AUX_RANGE.items() for k in range(n)]
aux_ecp = [shell for shell in aux_ae if shell[0] <= 4 and shell[1][0] < 100]
aux_cl = [shell for shell in gto.basis.load("def2-universal-jkfit", "Cl")
          if shell[0] <= 3]


def build(atoms, charge, all_electron, hf_basis):
    symbols = {symbol for symbol, _ in atoms}
    available = {"Hf": hf_basis, "Cl": cl_basis}
    ecp = {"Hf": "def2-svp"} if "Hf" in symbols and not all_electron else {}
    return gto.M(atom=atoms, basis={s: available[s] for s in symbols},
                 ecp=ecp, charge=charge, unit="Angstrom", verbose=0)


def one_electron(mol, all_electron):
    """One-electron operator; X2C is made uncontracted, then contracted."""
    if not all_electron:
        return np.asarray(scf.RHF(mol).get_hcore())
    loose = {symbol: [[shell[0], [row[0], 1.0]]
                      for shell in shells for row in shell[1:]]
             for symbol, shells in mol._basis.items()}
    wide = gto.M(atom=mol._atom, unit="Bohr", basis=loose,
                 charge=mol.charge, verbose=0)
    S_wide = wide.intor("int1e_ovlp")
    cross = gto.intor_cross("int1e_ovlp", wide, mol)
    T = np.linalg.solve(S_wide, cross)
    span_error = T.T @ S_wide @ T - mol.intor("int1e_ovlp")
    assert np.max(np.abs(span_error)) < 1e-7
    return T.T @ np.asarray(scf.RHF(wide).sfx2c1e().get_hcore()) @ T


def fitted_integrals(mol, all_electron):
    """Return L with (pq|rs) approximated by sum_Q L[Q,p,q] L[Q,r,s]."""
    symbols = {mol.atom_symbol(i) for i in range(mol.natm)}
    available = {"Hf": aux_ae if all_electron else aux_ecp, "Cl": aux_cl}
    auxmol = df.addons.make_auxmol(mol, {s: available[s] for s in symbols})
    metric = auxmol.intor("int2c2e")
    scale = 1 / np.sqrt(np.diag(metric))
    values, vectors = eigh(metric * scale[:, None] * scale)
    keep = values > 1e-9
    transform = scale[:, None] * vectors[:, keep] / np.sqrt(values[keep])
    three = df.incore.aux_e2(mol, auxmol, "int3c2e", aosym="s2ij")
    packed = np.ascontiguousarray((three @ transform).T)
    return lib.unpack_tril(packed)


def two_electron(L, C):
    """Closed-shell Coulomb minus exchange for density 2 C C.T."""
    q, n, _ = L.shape
    k = C.shape[1]
    flat = L.reshape(q, n * n)
    coulomb = ((flat @ (C @ C.T).ravel()) @ flat).reshape(n, n)
    half = (L.reshape(q * n, n) @ C).reshape(q, n, k)
    half = half.transpose(1, 0, 2).reshape(n, q * k)
    return 2 * coulomb - half @ half.T


def minao_guess(mol):
    density = np.asarray(scf.hf.init_guess_by_minao(mol))
    values, vectors = eigh(density)
    keep = values > 1e-8
    return vectors[:, keep] * np.sqrt(values[keep] / 2)


def solve(mol, h, L, guess, frozen=None):
    """Restricted SCF with optional fixed, orthogonalized core orbitals."""
    S = mol.intor("int1e_ovlp")
    n = len(S)
    values, vectors = eigh(S)
    root = (vectors * np.sqrt(values)) @ vectors.T
    inverse = (vectors / np.sqrt(values)) @ vectors.T
    if frozen is None or frozen.shape[1] == 0:
        frozen, V = np.zeros((n, 0)), inverse
    else:
        values, vectors = eigh(frozen.T @ S @ frozen)
        frozen = frozen @ ((vectors / np.sqrt(values)) @ vectors.T)
        V = inverse @ null_space((root @ frozen).T)
    core_field = two_electron(L, frozen)
    core = np.sum((frozen @ frozen.T) * (2 * h + core_field))
    h_active = V.T @ (h + core_field) @ V
    half = (L.reshape(-1, n) @ V).reshape(len(L), n, V.shape[1])
    L_active = np.matmul(V.T, half)
    del half
    nocc = mol.nelectron // 2 - frozen.shape[1]
    F = h_active + two_electron(L_active, V.T @ S @ guess)
    C = eigh(F)[1][:, :nocc]
    focks, errors = [], []
    converged = False
    for _ in range(40):
        P = C @ C.T
        F = h_active + two_electron(L_active, C)
        energy = core + np.sum(P * (h_active + F)) + mol.energy_nuc()
        error = F @ P - P @ F
        if np.max(np.abs(error)) < 1e-4:
            converged = True
            break
        focks = (focks + [F])[-8:]
        errors = (errors + [error])[-8:]
        m = len(focks)
        B = -np.ones((m + 1, m + 1))
        B[-1, -1] = 0
        B[:m, :m] = [[np.sum(a * b) for b in errors] for a in errors]
        right = np.zeros(m + 1)
        right[-1] = -1
        weights = np.linalg.lstsq(B, right, rcond=1e-14)[0][:m]
        mixed = sum(w * f for w, f in zip(weights, focks))
        C = eigh(mixed)[1][:, :nocc]
    assert converged, "SCF did not converge"
    eps, U = eigh(F)
    return SimpleNamespace(e=energy, mol=mol, S=S, frozen=frozen,
                           occ=V @ U[:, :nocc], vir=V @ U[:, nocc:],
                           eps=eps, U=U, nocc=nocc, L=L_active)


def core_relaxation(result, h, L):
    """Second-order energy from mixing fixed core and virtual orbitals."""
    C = np.hstack([result.frozen, result.occ])
    F = h + two_electron(L, C)
    core_eps, U = eigh(result.frozen.T @ F @ result.frozen)
    coupling = (result.frozen @ U).T @ F @ result.vir
    denominator = core_eps[:, None] - result.eps[result.nocc:]
    return 2 * np.sum(coupling**2 / denominator)


def mp2(result, skip=0):
    o, v = result.U[:, skip:result.nocc], result.U[:, result.nocc:]
    pairs = np.matmul(o.T, np.matmul(result.L, v))
    q, no, nv = pairs.shape
    flat = pairs.reshape(q, no * nv)
    integral = (flat.T @ flat).reshape(no, nv, no, nv)
    difference = (result.eps[skip:result.nocc, None]
                  - result.eps[result.nocc:])
    denominator = (difference[:, :, None, None]
                   + difference[None, None, :, :])
    return np.sum(integral * (2 * integral - integral.transpose(0, 3, 2, 1))
                  / denominator)


def analyse_ion(result):
    """Make contracted Hf functions and select the 60 core electrons."""
    mol, occupied = result.mol, result.occ
    shell_l = np.array([mol.bas_angular(b) for b in range(mol.nbas)])
    ao_l = np.concatenate([np.full(2 * l + 1, l) for l in shell_l])
    weight = np.array([np.sum(occupied[ao_l == l]**2, axis=0)
                       for l in range(4)])
    orbital_l = np.argmax(weight, axis=0)
    assert [np.sum(orbital_l == l) for l in range(4)] == [5, 12, 10, 7]
    contracted, core = [], []
    for l in range(4):
        width = 2 * l + 1
        orbitals = np.where(orbital_l == l)[0]
        core.extend(orbitals[:CORE_SHELLS[l] * width])
        exponents = np.array([mol.bas_exp(b)[0]
                              for b in np.where(shell_l == l)[0]])
        columns = []
        for orbital in orbitals[::width]:
            block = occupied[ao_l == l, orbital].reshape(-1, width)
            radial = block[:, np.argmax(np.sum(block**2, axis=0))]
            columns.append(radial / np.linalg.norm(radial))
        for index in np.argsort(exponents)[:FREE_COUNT[l]]:
            columns.append(np.eye(len(exponents))[index])
        contracted.append([l] + np.column_stack([exponents] + columns).tolist())
    return contracted, occupied[:, core]


# Rough tetrahedral precursor geometry.
bond_nm = 0.232
R = 10 * bond_nm
directions = np.array([[1, 1, 1], [1, -1, -1],
                       [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
hf_atom = [("Hf", (0.0, 0.0, 0.0))]
molecule = hf_atom + [("Cl", tuple(R * d)) for d in directions]

# Find core orbitals in the free ion.
ion_mol = build(hf_atom, 4, True, full_basis)
ion_h = one_electron(ion_mol, True)
ion_L = fitted_integrals(ion_mol, True)
ion = solve(ion_mol, ion_h, ion_L, minao_guess(ion_mol))
ae_basis, core_C = analyse_ion(ion)
core_count = 2 * np.trace(core_C.T @ ion.S @ core_C)
assert abs(core_count - 60) < 1e-6
core_energy = np.sum((core_C @ core_C.T)
                     * (2 * ion_h + two_electron(ion_L, core_C)))
ion_energy = ion.e
del ion_L, ion

# Same ion and fitting set, but contracted orbitals.
small_mol = build(hf_atom, 4, True, ae_basis)
small_ion = solve(small_mol, one_electron(small_mol, True),
                  fitted_integrals(small_mol, True), minao_guess(small_mol))
contraction_error = small_ion.e - ion_energy


def run_route(all_electron, hf_basis):
    """Solve the molecule and its fragments with shared fitted integrals."""
    mol = build(molecule, 0, all_electron, hf_basis)
    cat = build(molecule[:-1], 1, all_electron, hf_basis)
    hf = build(hf_atom, 4, all_electron, hf_basis)
    cl = build(molecule[-1:], -1, all_electron, hf_basis)
    L = fitted_integrals(mol, all_electron)
    nh, nc, ncat = hf.nao_nr(), cl.nao_nr(), cat.nao_nr()
    L_hf = np.ascontiguousarray(L[:, :nh, :nh])
    L_cl = np.ascontiguousarray(L[:, -nc:, -nc:])
    L_cat = np.ascontiguousarray(L[:, :ncat, :ncat])
    core_indices = []
    if all_electron:
        start = 0
        for l in range(4):
            width = 2 * l + 1
            core_indices.extend(range(start, start + CORE_SHELLS[l] * width))
            start += (OCCUPIED_SHELLS[l] + FREE_COUNT[l]) * width
    hf_core = np.eye(nh)[:, core_indices]
    hf_result = solve(hf, one_electron(hf, all_electron), L_hf,
                      minao_guess(hf), hf_core)
    cl_result = solve(cl, one_electron(cl, all_electron), L_cl,
                      minao_guess(cl))
    cl_core, cl_valence = cl_result.occ[:, :5], cl_result.occ[:, 5:]

    def ionic_start(number):
        guess = block_diag(hf_result.occ, *([cl_valence] * number))
        frozen = block_diag(hf_core, *([cl_core] * number))
        return guess, frozen

    h_mol = one_electron(mol, all_electron)
    h_cat = one_electron(cat, all_electron)
    mol_result = solve(mol, h_mol, L, *ionic_start(4))
    cat_result = solve(cat, h_cat, L_cat, *ionic_start(3))
    relax_mol = relax_cat = None
    if all_electron:
        relax_mol = core_relaxation(mol_result, h_mol, L)
        relax_cat = core_relaxation(cat_result, h_cat, L_cat)
    return SimpleNamespace(mol=mol_result, cat=cat_result, hf=hf_result,
                           cl=cl_result, relax_mol=relax_mol,
                           relax_cat=relax_cat, start=ionic_start)


ae = run_route(True, ae_basis)
ecp = run_route(False, ecp_basis)
assert ecp.hf.mol.atom_nelec_core(0) == 60

valence_ae = ion_energy - core_energy
fitting_change = ae.hf.e - small_ion.e
cl_shift = ae.cl.e - ecp.cl.e
gap = ae.mol.e - ecp.mol.e
ions_ae = ae.hf.e + 4 * ae.cl.e
ions_ecp = ecp.hf.e + 4 * ecp.cl.e
ions_gap = ions_ae - ions_ecp
predicted_gap = core_energy + 4 * cl_shift
B_ae, B_ecp = ions_ae - ae.mol.e, ions_ecp - ecp.mol.e
D_ae = ae.cat.e + ae.cl.e - ae.mol.e
D_ecp = ecp.cat.e + ecp.cl.e - ecp.mol.e
mixed_D = ecp.cat.e + ecp.cl.e - ae.mol.e
mixed_cl_D = ae.cat.e + ecp.cl.e - ae.mol.e

# Omitted effects.
relax_B = -ae.relax_mol
relax_D = ae.relax_cat - ae.relax_mol
correlation_D = mp2(ecp.cat) + mp2(ecp.cl, skip=5) - mp2(ecp.mol)
angles = 2 * np.pi * np.arange(3) / 3
planar = hf_atom + [("Cl", (R * np.cos(a), R * np.sin(a), 0.0))
                    for a in angles]
flat_mol = build(planar, 1, False, ecp_basis)
flat = solve(flat_mol, one_electron(flat_mol, False),
             fitted_integrals(flat_mol, False), *ecp.start(3))
flattening = flat.e - ecp.cat.e

chloride_energies = []
for basis in (cl_basis, cl_basis + [[0, [0.05, 1.0]], [1, [0.05, 1.0]]]):
    mol = gto.M(atom="Cl 0 0 0", basis={"Cl": basis}, charge=-1, verbose=0)
    mf = scf.RHF(mol)
    mf.kernel()
    assert mf.converged
    chloride_energies.append(mf.e_tot)
diffuse_shift = chloride_energies[1] - chloride_energies[0]
fit_error_cl = ecp.cl.e - chloride_energies[0]
temperature = 573.0


def show(label, value, unit="eV", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Hf-Cl distance", bond_nm, "nm")
print("Electrons in HfCl4, AE:", ae.mol.mol.nelectron)
print("Electrons in HfCl4, ECP:", ecp.mol.mol.nelectron)
show("HfCl4 total energy, AE", ae.mol.e * EV, digits=2)
show("HfCl4 total energy, ECP", ecp.mol.e * EV, digits=2)
show("HfCl4 gap, AE minus ECP", gap * EV, digits=2)
show("Separate-ion gap, AE minus ECP", ions_gap * EV, digits=2)
show("Hf4+ total energy, AE", ae.hf.e * EV, digits=2)
show("Hf 60-electron core energy", core_energy * EV, digits=2)
show("Hf4+ valence energy from AE", valence_ae * EV, digits=2)
show("Hf4+ total energy, ECP", ecp.hf.e * EV, digits=2)
show("Cl- total energy, X2C", ae.cl.e * EV)
show("Cl- total energy, nonrelativistic", ecp.cl.e * EV)
show("Cl- shift, X2C minus nonrelativistic", cl_shift * EV)
show("Gap predicted from free ions", predicted_gap * EV, digits=2)
show("Gap minus prediction", (gap - predicted_gap) * EV, digits=2)
show("Ionic binding B, AE", B_ae * EV)
show("Ionic binding B, ECP", B_ecp * EV)
show("B difference, AE minus ECP", (B_ae - B_ecp) * EV)
show("HfCl3+ total energy, AE", ae.cat.e * EV, digits=2)
show("HfCl3+ total energy, ECP", ecp.cat.e * EV, digits=2)
show("Chloride removal D, AE", D_ae * EV)
show("Chloride removal D, ECP", D_ecp * EV)
show("D difference, AE minus ECP", (D_ae - D_ecp) * EV)
show("Invalid D, AE molecule and ECP fragments", mixed_D * EV, digits=2)
show("Invalid D, AE with nonrelativistic Cl-", mixed_cl_D * EV)
show("Estimated core-relaxation change in B, AE", relax_B * EV)
show("Estimated core-relaxation change in D, AE", relax_D * EV)
show("MP2 correlation change in D, ECP", correlation_D * EV)
show("Diffuse-function change of free Cl-", diffuse_shift * EV)
show("HfCl3+ flattening energy, ECP", flattening * EV)
show("Temperature", temperature, "K", 0)
show("Thermal energy kT", KB_EV * temperature)
show("Hf4+ contraction error", contraction_error * EV, digits=5)
show("Hf4+ change from Cl fitting functions", fitting_change * EV, digits=5)
show("Cl- density-fitting error", fit_error_cl * EV, digits=5)

assert abs(contraction_error) < 1e-3
# Molecule and fragments share the larger fitting set in B and D.
assert abs(fitting_change) < 0.03
assert abs(fit_error_cl) < 1e-3
assert ae.mol.mol.nelectron - ecp.mol.mol.nelectron == 60
assert gap < 0 and ions_gap < 0
# The ECP is fitted to valence states and is not an exact frozen core.
assert abs(valence_ae / ecp.hf.e - 1) < 0.06
assert abs(gap / predicted_gap - 1) < 1e-3
assert B_ae > 0 and B_ecp > 0
assert abs(B_ae / B_ecp - 1) < 0.03
assert D_ae > 0 and D_ecp > 0
assert abs(D_ae - D_ecp) * EV < 0.5
assert abs(gap) > 1000 * abs(B_ae - B_ecp)
assert diffuse_shift < 0
print("no test failed")
```

Output:

```
Hf-Cl distance: 0.232 nm
Electrons in HfCl4, AE: 140
Electrons in HfCl4, ECP: 80
HfCl4 total energy, AE: -460118.53 eV
HfCl4 total energy, ECP: -51294.01 eV
HfCl4 gap, AE minus ECP: -408824.52 eV
Separate-ion gap, AE minus ECP: -408824.12 eV
Hf4+ total energy, AE: -409898.53 eV
Hf 60-electron core energy: -408659.89 eV
Hf4+ valence energy from AE: -1239.19 eV
Hf4+ total energy, ECP: -1210.25 eV
Cl- total energy, X2C: -12534.089 eV
Cl- total energy, nonrelativistic: -12500.128 eV
Cl- shift, X2C minus nonrelativistic: -33.961 eV
Gap predicted from free ions: -408795.73 eV
Gap minus prediction: -28.78 eV
Ionic binding B, AE: 83.641 eV
Ionic binding B, ECP: 83.247 eV
B difference, AE minus ECP: 0.393 eV
HfCl3+ total energy, AE: -447573.94 eV
HfCl3+ total energy, ECP: -38783.49 eV
Chloride removal D, AE: 10.500 eV
Chloride removal D, ECP: 10.393 eV
D difference, AE minus ECP: 0.107 eV
Invalid D, AE molecule and ECP fragments: 408834.91 eV
Invalid D, AE with nonrelativistic Cl-: 44.461 eV
Estimated core-relaxation change in B, AE: 0.189 eV
Estimated core-relaxation change in D, AE: 0.035 eV
MP2 correlation change in D, ECP: 0.497 eV
Diffuse-function change of free Cl-: -1.302 eV
HfCl3+ flattening energy, ECP: -0.103 eV
Temperature: 573 K
Thermal energy kT: 0.049 eV
Hf4+ contraction error: 0.00000 eV
Hf4+ change from Cl fitting functions: 0.55002 eV
Cl- density-fitting error: 0.00041 eV
no test failed
```
